# Raman and Rayleigh scattering by hydrogen near Lyman beta: test program

```python
"""Raman (1s->2s) and Rayleigh (1s->1s) scattering by hydrogen near Lyman beta.

Result under test: the fraction F = sigma_Raman/(sigma_Raman+sigma_Rayleigh)
tends to the 3p branching ratio 2^18/(2^18+5^9) at resonance, with a linear
correction in the detuning.
Rydberg units: hbar=1, H=-Laplacian-2/r, E_n=-1/n^2, e^2=2, c=2/alpha.
delta  : photon energy minus 8/9 Ry
M_f    : Kramers-Heisenberg amplitude (a0^2/Ry), final state f = 1 (1s) or 2 (2s)
P_f,B_f: pole strength and background in M_f = -P_f/delta + B_f + O(delta)
Closed road: Coulomb Sturmian series. Independent road: explicit sum over
eigenstates of the p-wave Hamiltonian diagonalized in a fixed Laguerre basis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

alpha = const.fine_structure
rydberg_joule = const.physical_constants['Rydberg constant times hc in J'][0]
rate_unit = rydberg_joule / const.hbar
bohr = const.physical_constants['Bohr radius'][0]
LINE = 8 / 9
GAP = {1: 0.0, 2: 0.75}
NAME = {1: 'Rayleigh', 2: 'Raman'}


# ---------- closed road: Sturmian series ----------
def overlap(final, n, kappa):
    """Integral of u_final * r * S_n for the p-wave Sturmian S_n."""
    root = np.sqrt(n * (n**2 - 1))
    if final == 1:
        return (16 * kappa**2 * root * (2 - n * kappa)
                * (1 - kappa)**(n - 3) / (1 + kappa)**(n + 3))
    bracket = (-2 - 4 * kappa**2 + 4.5 * n * kappa
               + 2 * n * kappa**3 - 2 * n**2 * kappa**2)
    return (2 * np.sqrt(2) * kappa**2 * root * bracket
            * (0.5 - kappa)**(n - 4) / (0.5 + kappa)**(n + 4))


orders = np.arange(2.0, 62.0)


def sturmian_terms(final, kappa):
    return (overlap(final, orders, kappa) * overlap(1, orders, kappa)
            / (6 * (orders * kappa - 1)))


def amplitude(final, delta):
    omega = LINE + delta
    omega_out = omega - GAP[final]
    return (sturmian_terms(final, np.sqrt(1 - omega)).sum()
            + sturmian_terms(final, np.sqrt(1 + omega_out)).sum())


def pole_and_background(final):
    k = 1 / 3
    log_slope = {1: 2 / k - 3 / (2 - 3 * k) - 6 / (1 + k),
                 2: 2 / k + (19 - 12 * k) / (19 * k - 6 * k**2 - 4)
                    - 7 / (0.5 + k)}
    product = overlap(final, 3.0, k) * overlap(1, 3.0, k)
    regular = product * (1 / 4 + (log_slope[final] + log_slope[1]) / 6) / 3
    n = orders[orders != 3]
    others = np.sum(overlap(final, n, k) * overlap(1, n, k)
                    / (6 * (n * k - 1)))
    anti = sturmian_terms(final, np.sqrt(1 + LINE - GAP[final])).sum()
    return product / 27, regular, others, anti


# ---------- independent road: pseudostates ----------
size = 30
index = np.arange(size)[:, None]
norm = np.exp(0.5 * (gammaln(index + 1) - gammaln(index + 5)))


def basis_poly(r):
    """Basis functions divided by exp(-r/2)."""
    return norm * r**2 * eval_genlaguerre(index, 4, r)


nodes, weights = roots_laguerre(45)
poly = basis_poly(nodes)
lag_slope = np.zeros((size, nodes.size))
lag_slope[1:] = -eval_genlaguerre(index[1:] - 1, 5, nodes)
slope = (norm * (2 * nodes * eval_genlaguerre(index, 4, nodes)
                 + nodes**2 * lag_slope) - poly / 2)
assert np.allclose((poly * weights) @ poly.T, np.eye(size), atol=1e-8)
hamiltonian = ((slope * weights) @ slope.T
               + (poly * (weights * (2 / nodes**2 - 2 / nodes))) @ poly.T)
levels, vectors = eigh((hamiltonian + hamiltonian.T) / 2)
assert np.allclose(levels[:3], [-1 / 4, -1 / 9, -1 / 16], atol=1e-8)


def pseudo_dipole(final):
    decay = 1 / final + 0.5
    r = nodes / decay
    u_poly = 2 * r if final == 1 else r * (1 - r / 2) / np.sqrt(2)
    return vectors.T @ (basis_poly(r) @ (weights * r * u_poly) / decay)


dipole = {f: pseudo_dipole(f) for f in (1, 2)}


def pseudo_amplitude(final, delta, width=0.0):
    omega = LINE + delta
    omega_out = omega - GAP[final]
    damping = np.zeros(size)
    damping[1] = width / 2
    return np.sum(dipole[final] * dipole[1] / 3
                  * (1 / (levels + 1 - omega - 1j * damping)
                     + 1 / (levels + 1 + omega_out)))


def cross_section(final, delta, value):
    omega = LINE + delta
    return (2 * np.pi / 3 * alpha**4 * omega * (omega - GAP[final])**3
            * abs(value)**2)


def fraction(delta, amp, *extra):
    s1, s2 = (cross_section(f, delta, amp(f, delta, *extra)) for f in (1, 2))
    return s2 / (s1 + s2)


# ---------- bound functions and radial integrals from the definition ----------
u = {'1s': lambda r: 2 * r * np.exp(-r),
     '2s': lambda r: r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2),
     '3s': lambda r: 2 / (3 * np.sqrt(3)) * r
           * (1 - 2 * r / 3 + 2 * r**2 / 27) * np.exp(-r / 3),
     '3p': lambda r: 8 / (27 * np.sqrt(6)) * r**2 * (1 - r / 6)
           * np.exp(-r / 3),
     '3d': lambda r: 4 / (81 * np.sqrt(30)) * r**3 * np.exp(-r / 3)}


def integrate(function):
    return quad(function, 0, 120, limit=300, epsabs=1e-12, epsrel=1e-11)[0]


for state in u:
    assert abs(integrate(lambda r: u[state](r)**2) - 1) < 1e-9
radial = {s: integrate(lambda r: u[s](r) * r * u['3p'](r))
          for s in ('1s', '2s', '3s', '3d')}
assert abs(radial['1s']**2 - 2187 / 8192) < 1e-9
assert abs(radial['2s']**2 - 2**20 * 3**7 / 5**12) < 1e-8
angular = quad(lambda c: 0.5 * np.sqrt(3) * c * c, -1, 1)[0]**2
assert abs(angular - 1 / 3) < 1e-12

# Sturmian overlaps and normalization against quadrature
for n in range(2, 6):
    for kappa in (0.3, 1.2):
        def sturmian(r):
            x = 2 * kappa * r
            return (x**2 * np.exp(-x / 2) * eval_genlaguerre(n - 2, 3, x)
                    / np.sqrt(n * (n**2 - 1)))
        assert abs(integrate(lambda r: sturmian(r)**2 / r if r else 0) - 1) < 1e-8
        for f, s in ((1, '1s'), (2, '2s')):
            direct = integrate(lambda r: u[s](r) * r * sturmian(r))
            assert abs(direct - overlap(f, float(n), kappa)) < 1e-8

# static limit: 2.25 a0^2/Ry is the polarizability 4.5 a0^3
assert abs(pseudo_amplitude(1, -LINE) - 2.25) < 1e-8

# closed amplitudes against the explicit sum over states
detunings = (-2e-2, -1e-2, -1e-3, -1e-4, 1e-4, 1e-3, 1e-2)
for d in detunings:
    for f in (1, 2):
        reference = pseudo_amplitude(f, d).real
        assert abs(amplitude(f, d) - reference) < 1e-6 * abs(reference)

# pole strengths and backgrounds
pole, background, pieces = {}, {}, {}
rest = np.arange(size) != 1
for f, s in ((1, '1s'), (2, '2s')):
    pole[f], *pieces[f] = pole_and_background(f)
    background[f] = sum(pieces[f])
    assert abs(pole[f] - radial[s] * radial['1s'] / 3) < 1e-9
    strength = dipole[f] * dipole[1] / 3
    direct = (np.sum(strength[rest] / (levels[rest] + 1 / 9))
              + np.sum(strength / (levels + 1 + LINE - GAP[f])))
    assert abs(direct - background[f]) < 1e-6 * abs(direct)

# decay rates, branching ratio and slope
omega_line = {1: LINE, 2: LINE - 0.75}
rate = {f: alpha**3 / 9 * omega_line[f]**3 * radial[s]**2
        for f, s in ((1, '1s'), (2, '2s'))}
gamma = rate[1] + rate[2]
branching = rate[2] / gamma
assert abs(branching - 2**18 / (2**18 + 5**9)) < 1e-9
log_ratio_slope = (3 / omega_line[2] - 3 / omega_line[1]
                   - 2 * (background[2] / pole[2] - background[1] / pole[1]))
fraction_slope = branching * (1 - branching) * log_ratio_slope
h = 1e-5
numeric_slope = (fraction(h, pseudo_amplitude)
                 - fraction(-h, pseudo_amplitude)) / (2 * h)
assert abs(numeric_slope / fraction_slope - 1) < 1e-4
# undamped fraction approaches the branching ratio linearly
for d in (-1e-4, 1e-4, -1e-5, 1e-5):
    assert abs(fraction(d, amplitude) - branching) < 1.1 * abs(fraction_slope * d)

# damped fraction through the line, and the optical theorem
for multiple in (0, 1, -1, 5, -10):
    d = multiple * gamma
    damped = fraction(d, pseudo_amplitude, gamma)
    assert abs(damped - branching - fraction_slope * d) < 1e-8
    total = sum(cross_section(f, d, pseudo_amplitude(f, d, gamma))
                for f in (1, 2))
    optical = (4 * np.pi * alpha * (LINE + d)
               * pseudo_amplitude(1, d, gamma).imag)
    assert abs(total / optical - 1) < 1e-3
peak = sum(cross_section(f, 0, pseudo_amplitude(f, 0, gamma)) for f in (1, 2))
peak_formula = 24 * np.pi / (alpha * LINE)**2 * rate[1] / gamma
assert abs(peak / peak_formula - 1) < 1e-3

# interference zeros on the two sides of the line
zero = {1: brentq(lambda d: amplitude(1, d), -0.13, -1e-3, xtol=1e-13),
        2: brentq(lambda d: amplitude(2, d), 1e-3, 0.047, xtol=1e-13)}
for f in (1, 2):
    assert abs(pseudo_amplitude(f, zero[f])) < 1e-6
assert fraction(zero[1], pseudo_amplitude) > 1 - 1e-9
assert fraction(zero[2], pseudo_amplitude) < 1e-9

# resonant estimate of Raman scattering to 3s and 3d relative to Rayleigh
blue = 1e-3
extra = ((blue / (LINE + blue))**3
         * (angular * radial['3s']**2 + (1 - angular) * radial['3d']**2)
         / (angular * radial['1s']**2))
assert extra < 1e-5

# ---------- printed numbers ----------
print(f"Lyman beta energy = {LINE:.6f} Ry; Raman photon = {omega_line[2]:.6f} Ry")
for s in radial:
    print(f"|R({s},3p)| = {abs(radial[s]):.6f} a0")
for f, s in ((1, '1s'), (2, '2s')):
    print(f"A(3p->{s}) = {rate[f]:.5e} Ry/hbar = {rate[f]*rate_unit:.5e} 1/s")
print(f"Gamma(3p) = {gamma:.5e} Ry/hbar")
print(f"sigma_Raman/sigma_Rayleigh at resonance = {rate[2]/rate[1]:.6f}")
print(f"branching ratio 3p->2s = {branching:.6f}")
sample = -1e-3
for f in (1, 2):
    terms = sturmian_terms(f, np.sqrt(1 - LINE - sample))
    anti = sturmian_terms(f, np.sqrt(1 + LINE + sample - GAP[f])).sum()
    print(f"{NAME[f]} terms at delta = {sample} Ry, in a0^2/Ry:")
    print("  n=2..5: " + ", ".join(f"{t:.5f}" for t in terms[:4]))
    print(f"  n>5: {terms[4:].sum():.5f}; antiresonant: {anti:.5f}")
    print(f"  total M: {amplitude(f, sample):.5f}")
for f in (1, 2):
    print(f"{NAME[f]} pole strength P = {pole[f]:.6f} a0^2")
    print(f"  background B = {background[f]:.5f} a0^2/Ry, made of")
    print("  n=3 regular, other n, antiresonant: "
          + ", ".join(f"{p:.5f}" for p in pieces[f]) + " a0^2/Ry")
    print(f"  B/P = {background[f]/pole[f]:.4f} 1/Ry")
print(f"d ln(sigma_Raman/sigma_Rayleigh)/d delta = {log_ratio_slope:.3f} 1/Ry")
print(f"dF/d delta at resonance = {fraction_slope:.4f} 1/Ry")
print("delta(Ry) | M_Rayl, M_Raman (a0^2/Ry) | sigmas (a0^2) | F | linear F")
for d in detunings:
    m1, m2 = amplitude(1, d), amplitude(2, d)
    print(f"{d:+.4f} | {m1:.4f}, {m2:.4f} | {cross_section(1, d, m1):.4e}, "
          f"{cross_section(2, d, m2):.4e} | {fraction(d, amplitude):.5f} | "
          f"{branching + fraction_slope*d:.5f}")
print(f"damped F at line centre = {fraction(0, pseudo_amplitude, gamma):.6f}")
print(f"peak total cross section = {peak:.4e} a0^2 = {peak*bohr**2:.4e} m^2")
for f in (1, 2):
    print(f"{NAME[f]} amplitude zero at delta = {zero[f]:+.6f} Ry")
print(f"(3s+3d)/Rayleigh at delta = +{blue} Ry, resonant estimate = {extra:.2e}")
print("every check passed")
```

Printed output:

```
Lyman beta energy = 0.888889 Ry; Raman photon = 0.138889 Ry
|R(1s,3p)| = 0.516689 a0
|R(2s,3p)| = 3.064815 a0
|R(3s,3p)| = 12.727922 a0
|R(3d,3p)| = 10.062306 a0
A(3p->1s) = 8.09571e-09 Ry/hbar = 1.67344e+08 1/s
A(3p->2s) = 1.08659e-09 Ry/hbar = 2.24605e+07 1/s
Gamma(3p) = 9.18229e-09 Ry/hbar
sigma_Raman/sigma_Rayleigh at resonance = 0.134218
branching ratio 3p->2s = 0.118335
Rayleigh terms at delta = -0.001 Ry, in a0^2/Ry:
  n=2..5: -2.16958, 88.78479, 0.32123, 0.01953
  n>5: 0.00683; antiresonant: 0.55217
  total M: 87.51496
Raman terms at delta = -0.001 Ry, in a0^2/Ry:
  n=2..5: 15.98938, 533.01995, 1.20440, -0.02934
  n>5: 0.01134; antiresonant: -1.42923
  total M: 548.76650
Rayleigh pole strength P = 0.088989 a0^2
  background B = -1.42271 a0^2/Ry, made of
  n=3 regular, other n, antiresonant: -0.20023, -1.77434, 0.55185 a0^2/Ry
  B/P = -15.9875 1/Ry
Raman pole strength P = 0.527852 a0^2
  background B = 20.88395 a0^2/Ry, made of
  n=3 regular, other n, antiresonant: 5.22574, 17.08559, -1.42737 a0^2/Ry
  B/P = 39.5640 1/Ry
d ln(sigma_Raman/sigma_Rayleigh)/d delta = -92.878 1/Ry
dF/d delta at resonance = -9.6901 1/Ry
delta(Ry) | M_Rayl, M_Raman (a0^2/Ry) | sigmas (a0^2) | F | linear F
-0.0200 | 2.0040, 48.6506 | 1.3594e-08, 2.0525e-08 | 0.60156 | 0.31214
-0.0100 | 6.9677, 74.1610 | 1.7204e-07, 6.1468e-08 | 0.26323 | 0.21524
-0.0010 | 87.5150, 548.7665 | 2.8270e-05, 4.1633e-06 | 0.12837 | 0.12803
-0.0001 | 888.4647, 5299.4106 | 2.9255e-03, 3.9631e-04 | 0.11931 | 0.11930
+0.0001 | -891.3101, -5257.6427 | 2.9469e-03, 3.9187e-04 | 0.11737 | 0.11737
+0.0010 | -90.3601, -506.9940 | 3.0410e-05, 3.7189e-06 | 0.10897 | 0.10864
+0.0100 | -9.7785, -31.9230 | 3.7076e-07, 1.7956e-08 | 0.04619 | 0.02143
damped F at line centre = 0.118335
peak total cross section = 1.5799e+06 a0^2 = 4.4243e-15 m^2
Rayleigh amplitude zero at delta = -0.029814 Ry
Raman amplitude zero at delta = +0.023837 Ry
(3s+3d)/Rayleigh at delta = +0.001 Ry, resonant estimate = 1.94e-06
every check passed
```
